# A High Correlation on a Weibull Plot Does Not Prove Weibull Lifetimes

Twenty capacitors with a 5 nm SiO2 dielectric are held at a constant gate voltage of 5.5 V, a field of 11 MV/cm, at 398 K until each breaks down. The breakdown times are sorted and plotted on Weibull axes. The points lie close to a straight line, with correlation coefficient $r=0.99$. The line is then to be extended to the time at which one part in ten thousand fails, far below the lowest plotted point. Does the high $r$ justify the Weibull law on which this extension rests?

## A lognormal sample that looks Weibull

The Weibull law for the fraction failed by time $t$ is
$$F(t)=1-e^{-(t/\eta)^\beta}.$$
Taking the logarithm of $1-F$, changing sign and taking the logarithm again gives
$$y\equiv\ln[-\ln(1-F)]=\beta(\ln t-\ln\eta).$$
A Weibull population is therefore a straight line of slope $\beta$ in the plane of $x=\ln t$ and $y$. For a sample, the true $F$ at each failure is unknown. All $n$ capacitors are assumed to be run to failure, and the $i$th sorted time is assigned $F_i=(i-0.3)/(n+0.4)$, which fixes its score $y_i$.

Now let the lifetimes be lognormal instead: $\ln t=\ln t_{50}+\sigma Z$, with $Z$ standard normal, $t_{50}=1000$ s and $\sigma=0.5$. The first sample of twenty drawn from a fixed random seed runs from 521 s to 1573 s; all its times are in the numerical output. Its correlation on the Weibull plot is 0.992. On a lognormal plot, where $y_i$ is replaced by the normal score $z_i=\Phi^{-1}(F_i)$ and $\Phi$ is the normal distribution function, it is 0.980. The wrong plot looks straighter than the right one.

The least-squares Weibull line, fitted as $y$ on $x$, has $\beta=3.926$ and $\eta=1171$ s. At $F=10^{-4}$, or 100 ppm, $y=-9.210$, so
$$t=1171\,e^{-9.210/3.926}\ \text{s}\approx112\ \text{s}.$$
The true value, with $\Phi^{-1}(10^{-4})=-3.719$, is
$$t=1000\,e^{-3.719\times0.5}\ \text{s}\approx156\ \text{s}.$$
The lognormal fit gives 311 s, which is further from the truth than the Weibull result. This sample has an unusually small spread: its fitted $\sigma$ is 0.319 instead of 0.5, and fewer than 1% of lognormal samples of this size give so small a value. Its error is therefore larger than usual. Even so, the central 90% of lognormal fits to simulated samples of twenty runs from about 77 s to 239 s, a large statistical error although the family is right.

This sample is straighter than most. Its $r$ exceeds 0.990, the value below which 95% of simulated lognormal samples of this size fall. It disproves the inference from high $r$ to Weibull lifetimes, but how much evidence $r$ carries must be found from the whole distribution of $r$.

## What sorting guarantees

If the times were left in random order and paired with the increasing scores, the mean of $r$ would be zero, because every order of the same times is equally likely. In simulation at $n=20$ the mean is 0.000 and the standard deviation 0.229. Sorting changes this before any lifetime law is considered.

Write the gaps between sorted values as $d_k=x_{k+1}-x_k\ge0$, and let $s_k$ be the step sequence that is 0 for $i\le k$ and 1 for $i>k$. Then
$$x_i=x_1+\sum_{k=1}^{n-1}d_k\,s_k(i).$$
Denote by a tilde a sequence with its mean subtracted, and by $r_k$ the correlation of $s_k$ with $y$. Each $r_k$ is positive, since
$$\tilde s_k\cdot\tilde y=\sum_{i>k}(y_i-\bar y)=\frac{k(n-k)}{n}\left(\bar y_{i>k}-\bar y_{i\le k}\right)>0.$$
With $r_{\min}$ the smallest $r_k$,
$$\tilde x\cdot\tilde y=\sum_k d_k r_k|\tilde s_k||\tilde y|\ge r_{\min}|\tilde y|\sum_k d_k|\tilde s_k|\ge r_{\min}|\tilde y||\tilde x|.$$
The last step is the triangle inequality applied to $\tilde x=\sum_k d_k\tilde s_k$. Division by $|\tilde x||\tilde y|$ gives $r\ge r_{\min}>0$ for any sorted data that are not all equal. A single step reaches the bound, so it cannot be improved.

For $n=20$ the bound is 0.354. Sorting therefore forces the points to rise, but it does not by itself make them nearly straight. If $\ln t$ follows the heavy-tailed Cauchy law, the median $r$ at $n=20$ is 0.812. The near-straightness of lognormal samples needs a second ingredient: similar quantile curves.

## How straight the lognormal curve is

Correlation is unchanged when $x$ is shifted or multiplied by a positive number. The parameters $t_{50}$ and $\sigma$ do just this to $Z$, so they cannot affect the distribution of $r$. The same holds for $\eta$ and $\beta$ in a Weibull sample. For complete samples plotted this way, only $n$ and the family matter.

Let $\varphi$ be the normal density and define
$$H(z)=-\ln[1-\Phi(z)],\qquad h(z)=H'(z)=\frac{\varphi(z)}{1-\Phi(z)}.$$
A lognormal population lies on the curve $y=g(z)=\ln H(z)$, with $z=(x-\ln t_{50})/\sigma$. As $n$ grows, the sorted values approach the population quantiles, and $r$ approaches the correlation of $Z$ with $Y=g(Z)$.

The variance of $Y$ follows from the fact that $\Phi(Z)$ is uniform on $(0,1)$, so $W=H(Z)$ has the unit exponential distribution. Hence $E[e^{sY}]=E[W^s]=\Gamma(1+s)$. The expansion
$$\ln\Gamma(1+s)=-\gamma_E s+\frac{\pi^2}{12}s^2+\cdots$$
gives mean $-\gamma_E=-0.577$ and variance $\pi^2/6$. For the covariance, use $z\varphi=-\varphi'$ and integrate by parts:
$$c\equiv E[ZY]=-\int\varphi' g\,dz=\int\varphi g'\,dz=E\!\left[\frac{h}{H}\right].$$
The boundary term vanishes because $\varphi$ falls faster than $g$ grows. Numerical integration gives $c=1.2434$. Since $Z$ has unit variance,
$$r_\infty=\frac{c}{\pi/\sqrt6}=\frac{1.2434}{1.2825}=0.9695.$$

A second case can be done in closed form. Let $\ln t$ be uniform over an interval, so that it is a shifted and stretched copy of $U=1-e^{-W}$. With $E[e^{-W}]=1/2$ and the substitution $u=2w$,
$$E[e^{-W}\ln W]=\int_0^\infty e^{-2w}\ln w\,dw=-\frac{\gamma_E+\ln2}{2}.$$
Therefore
$$\operatorname{cov}(U,Y)=-E[e^{-W}\ln W]+E[e^{-W}]E[\ln W]=\frac{\gamma_E+\ln2}{2}-\frac{\gamma_E}{2}=\frac{\ln2}{2}.$$
Dividing by the standard deviations $1/\sqrt{12}$ and $\pi/\sqrt6$ gives $r_\infty=3\sqrt2\ln2/\pi=0.936$. Even this law, which has sharp earliest and latest failure times, gives a high correlation.

## The curvature that $r$ hides

The lognormal curve is concave everywhere on Weibull axes. To prove it, first differentiate $h$:
$$h'=\frac{-z\varphi}{1-\Phi}+\frac{\varphi^2}{(1-\Phi)^2}=h(h-z).$$
Since $g'=h/H$,
$$g''=\frac{h'}{H}-\frac{h^2}{H^2}=\frac hH\left(h-z-\frac hH\right).$$
The mean of $Z$, given $Z>z$, is $h$, so $h-z>0$. The conditional mean of $Z^2$ is $1+zh$, so the conditional variance is $1+zh-h^2=1-h(h-z)$, which is also positive.

Define $D=h/(h-z)-H$. It tends to zero as $z\to-\infty$, and
$$D'=\frac{h'(h-z)-h(h'-1)}{(h-z)^2}-h=\frac{h-zh'-h(h-z)^2}{(h-z)^2}=\frac{h[1-h(h-z)]}{(h-z)^2}>0.$$
The last form follows on inserting $h'=h(h-z)$ and using $z(h-z)+(h-z)^2=h(h-z)$. Thus $D>0$, which means $h/H>h-z$, and $g''<0$.

The curve is steepest at early times. Its local slope against $\ln t$ is $g'/\sigma$. In the lower tail $h\approx\varphi$ and $H\approx\Phi\approx\varphi/|z|$, so the slope is about $|z|/\sigma$ and grows without limit. A straight line fitted to the bulk misses this steepening, and twenty points contain little of the tail where it is strong.

## How much evidence a high $r$ gives

At $n=20$, the central 90% of simulated $r$ values runs from 0.937 to 0.992 for Weibull samples and from 0.909 to 0.990 for lognormal samples. The medians are 0.979 and 0.966. A rule that accepts the Weibull law when $r>0.95$ passes 90.6% of Weibull samples and 72.4% of lognormal ones. Passing multiplies the odds of Weibull against lognormal by only $0.906/0.724=1.25$. If the two were equally likely beforehand, the Weibull probability rises from 50% to about 56%. An observed $r$ of 0.99, rounded to two decimals, says more than merely passing this threshold: it occurs in about 28% of Weibull samples and 13% of lognormal ones. This multiplies the odds by about 2.2 and raises 50% to about 69%, which still leaves the lognormal law a serious candidate.

More data do not repair a fixed threshold of 0.95. Lognormal samples approach $r_\infty=0.9695$, which is above it, so in the limit they all pass. A sound test compares $r$ with simulated Weibull samples of the same size. The table uses a critical value below which 5% of Weibull samples fall; the power is the fraction of lognormal samples then rejected. The table comes from separate simulations with 4000 samples per family and size, so its values of $r$ at $n=20$ differ from those above in the third decimal, and its powers are uncertain by about 0.02; larger simulations give 0.17, 0.37 and 0.70 for the first three rows.

| $n$ | critical $r$ | median lognormal $r$ | power |
|---|---|---|---|
| 20 | 0.939 | 0.967 | 0.19 |
| 50 | 0.964 | 0.970 | 0.39 |
| 100 | 0.978 | 0.971 | 0.72 |
| 500 | 0.993 | 0.970 | 1.00 |

The lognormal median hardly moves. The test gains power because the critical value rises past it. At $n=20$, failure to reject says little.

Choosing the plot with the larger $r$ is better than looking at one plot, but at $n=20$ it identifies lognormal data in 77.5% of cases and Weibull data in 75.0%. The sample worked above is among its errors.

## What the wrong family does to the lifetime

For a large lognormal sample, the slope of the fitted Weibull line is the covariance of $x$ and $y$ divided by the variance of $x$:
$$\beta_{\rm fit}=\frac{\sigma c}{\sigma^2}=\frac c\sigma=2.487.$$
The line passes through the means, $x=\ln t_{50}$ and $y=-\gamma_E$, hence
$$\ln t=\ln t_{50}+\frac{\ln[-\ln(1-F)]+\gamma_E}{\beta_{\rm fit}}.$$
At 100 ppm the second term is $(-9.210+0.577)/2.487=-3.47$. The line predicts 31 s where the truth is 156 s, too short by a factor of 5.0. The size of this factor depends on the fitting method: it is 4.1 if $x$ is fitted on $y$, and 12 for a maximum-likelihood Weibull fit, whose large-sample slope is $1/\sigma=2$. Selecting for straightness does not remove the error: among lognormal samples of twenty with $r>0.95$, the median underestimate is a factor of 6.5.

A chip with 1000 times the capacitor area demands a deeper extrapolation. Suppose it fails when the first of 1000 independent, equal areas fails. Then 100 ppm of chips corresponds to a capacitor fraction $1-(1-10^{-4})^{1/1000}\approx10^{-7}$. The true time is 74 s and the Weibull line gives 1.9 s, a factor of 38 (26 for $x$ fitted on $y$, about 180 for maximum likelihood).

The opposite mistake is optimistic. For Weibull data, $x=\ln\eta+Y/\beta$. Fitting the normal score on $x$ gives the slope
$$\frac{c/\beta}{\pi^2/(6\beta^2)}=\frac{6c\beta}{\pi^2},\qquad \sigma_{\rm fit}=\frac{\pi^2}{6c\beta}.$$
With $\beta=2.487$, $\sigma_{\rm fit}=0.532$, and the same chip lifetime is overestimated by a factor of 33. Both errors grow without limit as $F\to0$, because $\ln t$ falls as $\ln F/\beta$ for a Weibull law but only as $-\sigma\sqrt{2\ln(1/F)}$ for a lognormal one.

## A second area as a more physical check

If a device of $m$ equal areas survives only when all of them survive independently, then $1-F_m=(1-F)^m$. Taking logarithms twice gives
$$y_m=y+\ln m.$$
This vertical shift holds for any lifetime law. A Weibull line keeps its slope, and its times scale by $m^{-1/\beta}$. A lognormal curve is read further down its steep part: at the median, its slope rises from 2.30 for the original area to 5.60 for $m=100$.

In the example, the median for 100 times the area is 292 s if the small capacitors are lognormal; direct simulation of the shortest of 100 lifetimes gives 290 s. The large-sample Weibull line, with slope 2.487, predicts 171 s. A measurement at the second area can separate these predictions if its statistical error, and that of the fitted line, are well below their ratio of 1.7. With twenty capacitors per area, comparing medians alone is a weak test. In simulated lognormal samples the fitted line's prediction has a standard deviation of about 0.34 in $\ln t$, against a separation of $\ln1.7=0.53$ for large samples and about 0.7 on average for samples of twenty, and a 5% test rejects the Weibull law in only about 30% of cases. The change of slope with area carries more information: fitting both areas together by maximum likelihood under the weakest-link rule picks the right family in about 98% of simulated cases. The comparison presumes equal oxide quality and stress at both areas.

## The model beside a real oxide

The thickness, field and temperature are rough values for an accelerated test of SiO2, and the field assumes that the whole gate voltage falls across the oxide; $t_{50}$ and $\sigma$ are chosen round numbers. Lognormal breakdown is a hypothesis here, not a measured property of the oxide. For a rough field factor of 3 cm/MV, a thickness spread of 0.5% at fixed voltage scatters $\ln t$ by $3\times11\times0.005=0.165$. For a rough activation energy $E_a=0.6$ eV, a temperature spread $\Delta T=1$ K scatters it by $E_a\,\Delta T/(k_BT^2)=0.044$. Independent scatters add in quadrature, which gives a combined 0.171. Added to Weibull lifetimes, this moves the median $r$ only from 0.979 to 0.978. With 10 ohm in series, a Fowler-Nordheim current density of 0.041 A/cm², estimated for a barrier of 3.1 eV and an oxide mass of 0.42 electron masses, drops 4.1 mV at 100 times the area. Through the lower field and the same field factor, this lengthens the lifetime by about 2.5%, small beside the factor of 1.7. The estimate is exponentially sensitive to its inputs: a barrier of 3.0 eV triples the current and gives about 8%, and 2.9 eV with mass 0.4 gives over 40%, so the current should be measured. A larger error can come from the assumption of a single population without defects. At a rough defect density of 0.1 per cm², the twenty capacitors, each of $10^{-4}$ cm², have a chance of only $2\times10^{-4}$ of containing a defect, while 1% of chips contain one. That is 100 times the 100 ppm target. If such defects cause early breakdown and are not screened out, they set the chip lifetime, and neither fitted line describes it. All times quoted are at the stress condition; the ratios between them carry over to use only if the change of stress multiplies every lifetime by the same factor.

## Computed values

```
Inputs: n = 20, t50 = 1000 s, sigma = 0.5, area = 1e-04 cm2
Oxide 5.0 nm, 11.0 MV/cm, 398 K, gate voltage 5.50 V
Lower bound on r from sorting alone, n=20: 0.354
Unsorted control: mean r -0.000, sd 0.229
Constant c = E[ZY]: 1.2434; sd of Y: 1.2825
Large-sample r, lognormal: 0.9695; r squared 0.9399
Large-sample r, log-uniform: 0.9361
r at n=20, Weibull: 5% 0.937, median 0.979, 95% 0.992
r at n=20, lognormal: 5% 0.909, median 0.966, 95% 0.990
r at n=20, log-Cauchy: 5% 0.463, median 0.812, 95% 0.969
Share with r > 0.95: Weibull 0.906, lognormal 0.724
Likelihood ratio of r > 0.95, Weibull to lognormal: 1.25
Correct choice by larger r: lognormal data 0.775, Weibull data 0.750
n=20: 5% critical r 0.9394, lognormal median r 0.9666, power 0.186
n=50: 5% critical r 0.9643, lognormal median r 0.9695, power 0.390
n=100: 5% critical r 0.9775, lognormal median r 0.9705, power 0.722
n=500: 5% critical r 0.9932, lognormal median r 0.9704, power 1.000
Sample times (s), first ten: 521 676 692 765 786 864 879 922 1014 1020
Sample times (s), last ten: 1158 1180 1189 1200 1250 1314 1337 1349 1508 1573
Sample r: Weibull plot 0.9919, lognormal plot 0.9802
Sample fits: beta 3.926, eta 1171 s; sigma 0.319, t50 1019 s
Sample 100 ppm life: Weibull 112.0 s, lognormal 311.1 s
Large-sample Weibull slope fitted to lognormal data: 2.487
100 ppm of capacitor: capacitor F 1.000e-04, true 155.7 s, Weibull line 31.07 s, ratio 5.0
100 ppm of chip: capacitor F 1.000e-07, true 74.3 s, Weibull line 1.93 s, ratio 38.5
Median underestimate at 100 ppm, n=20 samples with r > 0.95: factor 6.5
Reverse mistake: Weibull beta 2.487, fitted sigma 0.532, chip life overestimated by factor 32.6
Median at 100 times area: lognormal 292 s, Weibull line 171 s, simulated minima 290 s
Lognormal local slope at median: area x1 2.30, area x100 5.60
Rough inputs: field factor 3.0 cm/MV, activation 0.6 eV, thickness spread 0.5 %, T spread 1.0 K
Scatter of ln t: thickness 0.165, temperature 0.044, combined 0.171
Weibull median r with this scatter: 0.9782; without 0.9788
Tunnelling inputs: barrier 3.1 eV, mass 0.42 m_e, series resistance 10.0 ohm
Fowler-Nordheim current density: 4.134e-02 A/cm2
Series drop: area x1 0.041 mV, x100 4.13 mV
Resulting shift of ln t: x1 0.00025, x100 0.0248
Time resolution 1.0 s over first failure: 0.19 %
Defects at 0.1 per cm2: chance in 20 capacitors 2.00e-04, in one chip 9.95e-03
```
